**Character projector and true partner functions for the repeated E species of ammonia**

The operators $P_{ij}=\frac13\sum_g D_{ij}(g)R(g)$ turn one seed $v$ into partners $P_{11}v$ and $P_{21}v$, while the character projector $P_E=P_{11}+P_{22}$ only projects on the whole $E$ subspace. Here $R(g)$ acts on the orbitals and $D(g)$ is the real $2\times2$ matrix of $E$ in the $x,y$ basis. The program asserts that the symmetry matrices reproduce orbital values in space, and that the projectors agree with eigenspaces of a class sum and a mirror. It also asserts the operator algebra, the transformation law of the partners, and the equality of the two row blocks of the Fock and overlap matrices. The levels from one row, $-0.569$ and $0.725$ hartree, match the degenerate RHF/STO-3G orbital energies. For the seed $p_x+h_2$, the images of $P_Ev$ span four dimensions, whereas the correct pair spans two. Treating character-projected functions as rows raises the lower level by 0.111 hartree, and a reversed sign in one partner makes copied orbital coefficients fail.

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

## Numerical check

```python
"""Partner functions for a repeated E species, tested on ammonia (C3v).

Result under test: P_ij = (2/6) sum_g D_ij(g) R(g) gives true partners
P_11 v and P_21 v from one seed v. The character projector P_E = P_11 + P_22
only projects on the full E subspace (all rows and all copies).
R(g): action on orbital coefficients; D(g): real 2x2 E matrices (x, y).
S, F: overlap and Fock matrices, restricted Hartree-Fock, STO-3G.
a = P_11 h1 and b = P_21 h1, with h1, h2, h3 the hydrogen 1s functions.
Energies in hartree, lengths in bohr.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
ring_radius, ring_depth = 1.8, 0.7
angles = 2 * np.pi * np.arange(3) / 3
hydrogens = np.array([[ring_radius * np.cos(t), ring_radius * np.sin(t),
                       -ring_depth] for t in angles])
mol = gto.M(atom=[["N", (0.0, 0.0, 0.0)]] + [["H", tuple(x)] for x in hydrogens],
            basis="sto-3g", unit="Bohr", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.conv_tol_grad = 1e-8
total_energy = mf.kernel()
assert mf.converged
S, F = mol.intor("int1e_ovlp"), mf.get_fock()
n = mol.nao
unit = np.eye(n)
px, py, h1, h2, h3 = (unit[:, k] for k in (2, 3, 5, 6, 7))

# Group elements: three rotations, and the same times the xz mirror
mirror = np.diag([1.0, -1.0, 1.0])
rotations = [np.array([[np.cos(t), -np.sin(t), 0], [np.sin(t), np.cos(t), 0],
                       [0, 0, 1.0]]) for t in angles]
ops = rotations + [r @ mirror for r in rotations]


def orbital_matrix(g):
    """Coefficient matrix of (R f)(r) = f(g^-1 r)."""
    R = np.zeros((n, n))
    R[0, 0] = R[1, 1] = 1.0
    R[2:5, 2:5] = g
    for k, pos in enumerate(hydrogens):
        target = np.argmin(np.linalg.norm(hydrogens - g @ pos, axis=1))
        R[5 + target, 5 + k] = 1.0
    return R


R = [orbital_matrix(g) for g in ops]
D = [g[:2, :2] for g in ops]

# Symmetry matrices against orbital values in space, and against integrals
rng = np.random.default_rng(4)
points = rng.normal(size=(40, 3)) * 1.5
values = mol.eval_gto("GTOval_sph", points)
for g, Rg in zip(ops, R):
    moved = mol.eval_gto("GTOval_sph", points @ g)
    assert np.allclose(moved, values @ Rg, atol=1e-10)
    assert np.allclose(Rg.T @ S @ Rg, S, atol=1e-9)
    assert np.allclose(Rg.T @ F @ Rg, F, atol=1e-6)


def projectors(matrices):
    return [[sum(d[i, j] * r for d, r in zip(matrices, R)) / 3
             for j in range(2)] for i in range(2)]


P = projectors(D)
characters = [np.trace(d) for d in D]
PE = sum(c * r for c, r in zip(characters, R)) / 3

# Operator algebra, adjoint in the overlap metric, and transformation law
for i in range(2):
    for j in range(2):
        assert np.allclose(S @ P[i][j], P[j][i].T @ S, atol=1e-9)
        for Rg, Dg in zip(R, D):
            assert np.allclose(Rg @ P[i][j],
                               sum(Dg[k, i] * P[k][j] for k in range(2)))
        for k in range(2):
            for l in range(2):
                expected = P[i][l] if j == k else np.zeros((n, n))
                assert np.allclose(P[i][j] @ P[k][l], expected)

# Independent spectral road: class sum is -1 on E, mirror is +1 on row 1
class_sum = R[1] + R[2]
w, vec = np.linalg.eigh(class_sum)
E_space = vec[:, abs(w + 1) < 1e-8]
assert np.allclose(E_space @ E_space.T, PE)
w, vec = np.linalg.eigh(class_sum + 0.1 * R[3])
row1_space = vec[:, abs(w + 0.9) < 1e-8]
assert np.allclose(row1_space @ row1_space.T, P[0][0])
rank_E, rank_11 = (np.linalg.matrix_rank(x, tol=1e-8) for x in (PE, P[0][0]))
copies = sum(c * np.trace(r) for c, r in zip(characters, R)) / 6
copies_A1 = sum(np.trace(r) for r in R) / 6
copies_A2 = (sum(np.trace(r) for r in R[:3])
             - sum(np.trace(r) for r in R[3:])) / 6
assert abs(copies - rank_11) < 1e-9 and rank_E == 2 * rank_11

# The character projector is blind to the choice of rows; P_11 is not
turn = 0.4
T = np.array([[np.cos(turn), -np.sin(turn)], [np.sin(turn), np.cos(turn)]])
Q = projectors([T.T @ d @ T for d in D])
assert np.allclose(Q[0][0] + Q[1][1], PE)
row_change = np.linalg.norm(Q[0][0] - P[0][0], 2)
assert row_change > 0.1
assert all(np.allclose(PE @ r, r @ PE) for r in R)
assert max(np.linalg.norm(P[0][0] @ r - r @ P[0][0]) for r in R) > 0.1


def inner(u, v):
    return u @ S @ v


def orthonormal(vectors):
    """Gram-Schmidt in the given order, in the overlap metric."""
    V = np.column_stack(vectors)
    L = np.linalg.cholesky(V.T @ S @ V)
    return V @ np.linalg.inv(L).T


def leakage(vectors):
    """Largest norm outside the span after moving a unit function of it."""
    B = orthonormal(vectors)
    largest = 0.0
    for r in R:
        outside = r @ B - B @ (B.T @ S @ r @ B)
        square = np.linalg.eigvalsh(outside.T @ S @ outside)[-1]
        largest = max(largest, np.sqrt(max(square, 0.0)))
    return largest


# Hydrogen seeds: an accidental success and a row mixture
a, b = P[0][0] @ h1, P[1][0] @ h1
assert np.allclose(a, (2 * h1 - h2 - h3) / 3)
assert np.allclose(b, (h2 - h3) / np.sqrt(3))
assert np.allclose(PE @ h1, a)
proj_h2 = PE @ h2
assert np.allclose(proj_h2, -a / 2 + np.sqrt(3) / 2 * b)
cosine = inner(a, proj_h2) / np.sqrt(inner(a, a) * inner(proj_h2, proj_h2))
assert abs(cosine + 0.5) < 1e-9
weights = [inner(P[i][i] @ h2, P[i][i] @ h2) / inner(proj_h2, proj_h2)
           for i in range(2)]
assert np.allclose(weights, [0.25, 0.75])
# One copy only: the span is invariant. Gram-Schmidt starting from P_E h2 does
# not give the chosen D; starting from P_E h1 = a and then P_E h2 does
single_leak = leakage([proj_h2, a])
B = orthonormal([proj_h2, a])
single_mirror = B.T @ S @ R[3] @ B
assert single_leak < 1e-6 and abs(single_mirror[0, 0] + 0.5) < 1e-9

# A seed containing both copies
seed = px + h2
orbit_rank = np.linalg.matrix_rank(
    np.column_stack([r @ PE @ seed for r in R]), tol=1e-8)
u1, u2, other = P[0][0] @ seed, P[1][0] @ seed, P[1][1] @ seed
assert np.allclose(u1, px - a / 2) and np.allclose(u2, py - b / 2)
assert np.allclose(other, np.sqrt(3) / 2 * b)
pair = np.column_stack([u1, u2])
pair_rank = np.linalg.matrix_rank(np.column_stack([r @ pair for r in R]), tol=1e-8)
assert orbit_rank == 4 and pair_rank == 2
for r, d in zip(R, D):
    assert np.allclose(r @ pair, pair @ d)
assert abs(inner(u1, u2)) < 1e-9
assert abs(inner(u1, u1) - inner(u2, u2)) < 1e-9
leak_good = leakage([u1, u2])
leak_rows = leakage([u1, other])
leak_character = leakage([PE @ px, proj_h2])
assert leak_good < 1e-6 and min(leak_rows, leak_character) > 0.05

# Identical row blocks, compared with the molecular orbital energies
rows = [np.column_stack([px, a]), np.column_stack([py, b])]
Fr = [V.T @ F @ V for V in rows]
Sr = [V.T @ S @ V for V in rows]
assert np.allclose(Fr[0], Fr[1], atol=1e-6)
assert np.allclose(Sr[0], Sr[1], atol=1e-9)
assert np.max(abs(rows[0].T @ F @ rows[1])) < 1e-6
assert np.max(abs(rows[0].T @ S @ rows[1])) < 1e-9
levels, coeff = eigh(Fr[0], Sr[0])
C = mf.mo_coeff
E_weight = np.einsum("pi,pq,qi->i", C, S @ PE, C)
mo_E = np.sort(mf.mo_energy[E_weight > 0.5])
assert np.allclose(mo_E, np.repeat(levels, 2), atol=1e-6)

# False row assignment of character-projected functions
V = orthonormal([PE @ px, PE @ h2, PE @ py, PE @ h3])
F4 = V.T @ F @ V
assert np.allclose(np.linalg.eigvalsh(F4), mo_E, atol=1e-6)
false1 = np.linalg.eigvalsh(F4[:2, :2])
false2 = np.linalg.eigvalsh(F4[2:, 2:])
lost_coupling = np.max(abs(F4[:2, 2:]))
assert lost_coupling > 0.01 and abs(false1[0] - levels[0]) > 0.01

# Sign slip: levels survive, copied coefficients do not
slip = np.column_stack([py, -b])
Fs, Ss = slip.T @ F @ slip, slip.T @ S @ slip
assert np.allclose(eigh(Fs, Ss, eigvals_only=True), levels, atol=1e-6)
c = coeff[:, 0]
copied_good = (c @ Fr[1] @ c) / (c @ Sr[1] @ c)
copied_slip = (c @ Fs @ c) / (c @ Ss @ c)
assert abs(copied_good - levels[0]) < 1e-6
assert copied_slip - levels[0] > 0.01

bond = np.linalg.norm(hydrogens[0])
angle = np.degrees(np.arccos(hydrogens[0] @ hydrogens[1] / bond**2))
print(f"H ring radius: {ring_radius:.1f} bohr")
print(f"H ring depth below N: {ring_depth:.1f} bohr")
print(f"N-H distance: {bond:.4f} bohr")
print(f"H-N-H angle: {angle:.2f} degrees")
print(f"RHF/STO-3G total energy: {total_energy:.6f} hartree")
print(f"number of basis functions: {n}")
print(f"copies of A1, A2, E: {copies_A1:.0f}, {abs(copies_A2):.0f}, {copies:.0f}")
print(f"rank of P_E: {rank_E}; rank of P_11: {rank_11}")
print(f"change of P_11 (norm) for D turned by {turn} rad: {row_change:.4f}")
print(f"overlap cosine of P_E h1 and P_E h2: {cosine:.4f}")
print(f"row 1, row 2 weights in P_E h2: {weights[0]:.4f}, {weights[1]:.4f}")
print(f"H-only pair, mirror element 11: {single_mirror[0, 0]:.4f}")
print(f"H-only pair, mirror element 12: {single_mirror[0, 1]:.4f}")
print("Seed v = px + h2")
print(f"dimension spanned by images of P_E v: {orbit_rank}")
print(f"dimension spanned by images of P_11 v, P_21 v: {pair_rank}")
print("coefficients in order px, py, h1, h2, h3:")
for name, u in (("P_E v", PE @ seed), ("P_11 v", u1),
                ("P_21 v", u2), ("P_22 v", other)):
    print(f"  {name}: " + " ".join(f"{x + 0.0:.4f}" for x in u[[2, 3, 5, 6, 7]]))
print(f"squared norms of P_11 v, P_21 v: {inner(u1, u1):.4f}, {inner(u2, u2):.4f}")
print("Leakage = largest norm leaving the span, unit function")
print(f"leakage of P_11 v, P_21 v below 1e-6: {leak_good < 1e-6}")
print(f"leakage of P_11 v, P_22 v: {leak_rows:.4f}")
print(f"leakage of P_E px, P_E h2: {leak_character:.4f}")
print("Row blocks in the bases (px, a) and (py, b)")
for k in range(2):
    print(f"row {k + 1} F11, F12, F22: {Fr[k][0, 0]:.5f}, "
          f"{Fr[k][0, 1]:.5f}, {Fr[k][1, 1]:.5f} hartree")
    print(f"row {k + 1} S11, S12, S22: {Sr[k][0, 0]:.5f}, "
          f"{Sr[k][0, 1]:.5f}, {Sr[k][1, 1]:.5f}")
print(f"E levels from one row: {levels[0]:.5f}, {levels[1]:.5f} hartree")
print("E levels from full RHF: " + ", ".join(f"{x:.5f}" for x in mo_E) + " hartree")
print(f"lower E level: {levels[0] * HARTREE_EV:.3f} eV")
print(f"row 1 coefficients of lower level: {c[0]:.5f}, {c[1]:.5f}")
print("False rows: Gram-Schmidt of P_E px, P_E h2, P_E py, P_E h3")
print(f"false row 1 (first two): {false1[0]:.5f}, {false1[1]:.5f} hartree")
print(f"false row 2 (last two): {false2[0]:.5f}, {false2[1]:.5f} hartree")
print(f"largest neglected coupling: {lost_coupling:.5f} hartree")
print(f"error of lower level, false row 1: {false1[0] - levels[0]:.5f} hartree")
print(f"same error: {(false1[0] - levels[0]) * HARTREE_EV:.3f} eV")
print(f"F12 with b replaced by -b: {Fs[0, 1]:.5f} hartree")
print(f"copied coefficients, correct b: {copied_good:.5f} hartree")
print(f"copied coefficients, reversed b: {copied_slip:.5f} hartree")
print("finished without a failed check")
```

Running it gives:

```
H ring radius: 1.8 bohr
H ring depth below N: 0.7 bohr
N-H distance: 1.9313 bohr
H-N-H angle: 107.63 degrees
RHF/STO-3G total energy: -55.454361 hartree
number of basis functions: 8
copies of A1, A2, E: 4, 0, 2
rank of P_E: 4; rank of P_11: 2
change of P_11 (norm) for D turned by 0.4 rad: 0.3894
overlap cosine of P_E h1 and P_E h2: -0.5000
row 1, row 2 weights in P_E h2: 0.2500, 0.7500
H-only pair, mirror element 11: -0.5000
H-only pair, mirror element 12: -0.8660
Seed v = px + h2
dimension spanned by images of P_E v: 4
dimension spanned by images of P_11 v, P_21 v: 2
coefficients in order px, py, h1, h2, h3:
  P_E v: 1.0000 0.0000 -0.3333 0.6667 -0.3333
  P_11 v: 1.0000 0.0000 -0.3333 0.1667 0.1667
  P_21 v: 0.0000 1.0000 0.0000 -0.2887 0.2887
  P_22 v: 0.0000 0.0000 -0.0000 0.5000 -0.5000
squared norms of P_11 v, P_21 v: 0.7257, 0.7257
Leakage = largest norm leaving the span, unit function
leakage of P_11 v, P_21 v below 1e-6: True
leakage of P_11 v, P_22 v: 0.8430
leakage of P_E px, P_E h2: 0.9966
Row blocks in the bases (px, a) and (py, b)
row 1 F11, F12, F22: -0.30780, -0.43819, -0.13660 hartree
row 1 S11, S12, S22: 1.00000, 0.40658, 0.52915
row 2 F11, F12, F22: -0.30780, -0.43819, -0.13660 hartree
row 2 S11, S12, S22: 1.00000, 0.40658, 0.52915
E levels from one row: -0.56862, 0.72486 hartree
E levels from full RHF: -0.56862, -0.56862, 0.72486, 0.72486 hartree
lower E level: -15.473 eV
row 1 coefficients of lower level: -0.59083, -0.74444
False rows: Gram-Schmidt of P_E px, P_E h2, P_E py, P_E h3
false row 1 (first two): -0.45795, 0.02666 hartree
false row 2 (last two): 0.12958, 0.61420 hartree
largest neglected coupling: 0.55704 hartree
error of lower level, false row 1: 0.11066 hartree
same error: 3.011 eV
F12 with b replaced by -b: 0.43819 hartree
copied coefficients, correct b: -0.56862 hartree
copied coefficients, reversed b: 0.71070 hartree
finished without a failed check
```
